# Copper chloride reduced by hydrogen: how HCl pressure sets the temperature

## Problem

A film of solid copper(I) chloride is to be turned into copper metal by hydrogen:

$$\mathrm{CuCl(s)}+\tfrac12\,\mathrm{H_2(g)}\;\rightleftharpoons\;\mathrm{Cu(s)}+\mathrm{HCl(g)} .$$

Per copper atom, the reaction enthalpy is $\Delta H=0.47$ eV and the standard reaction entropy is $\Delta S=0.72$ meV/K. Both are rough values. "Standard" means that each gas is at $p^\circ=1$ bar. Treat $\Delta H$ and $\Delta S$ as independent of temperature, the gases as ideal, and the solids as pure bulk phases that are both present.

Hydrogen is held at a partial pressure of 1 bar. At what temperature are the two sides in equilibrium when the partial pressure of HCl is (a) 1 bar, (b) 1 mbar?

## A tempting solution, which is wrong

The standard free energy of reaction is

$$\Delta G^\circ(T)=\Delta H-T\Delta S .$$

It is positive at low temperature and negative at high temperature. The reaction balances where it vanishes:

$$T=\frac{\Delta H}{\Delta S}=\frac{0.47\ \text{eV}}{0.72\times10^{-3}\ \text{eV/K}}=653\ \text{K}.$$

Neither $\Delta H$ nor $\Delta S$ contains the pressure of HCl. The answer to (a) and (b) is therefore the same, 653 K. Removing HCl may make the reaction faster, but it cannot move the equilibrium temperature.

## Where the fault lies

The expression for $\Delta G^\circ$ is right, and it is true that $\Delta G^\circ$ does not depend on the actual pressures. The faulty sentence is "the reaction balances where it vanishes". $\Delta G^\circ$ is the free energy change when HCl is delivered at 1 bar and hydrogen is taken up at 1 bar. Its zero marks equilibrium for those pressures, which are the pressures of case (a). In case (b) HCl is delivered at 1 mbar. A molecule in a dilute gas has more room and hence more entropy, and this extra entropy has been left out. The quantity that must vanish is the free energy change at the pressures that really prevail.

## Right solution

**Chemical potential of a gas.** At fixed temperature, the chemical potential $\mu$ of a pure substance changes with pressure as $d\mu=v\,dp$, where $v$ is the volume per molecule. For an ideal gas $v=kT/p$, with $k$ the Boltzmann constant. Integrating from $p^\circ$ to $p$ gives

$$\mu(T,p)=\mu^\circ(T)+\int_{p^\circ}^{p}\frac{kT}{p'}\,dp'=\mu^\circ(T)+kT\ln\frac{p}{p^\circ}.$$

Molecules of an ideal mixture do not interact, so each component obeys this law with its own partial pressure. Below, $p$ stands for the pressure in bar, and the division by $p^\circ$ is not written.

A solid has a far smaller volume per atom than a gas at these pressures, so its $\int v\,dp$ is neglected. Since the solids are also taken as pure, their chemical potentials are $\mu^\circ_{\rm Cu}(T)$ and $\mu^\circ_{\rm CuCl}(T)$. They do not depend on how much of each solid is left.

**Free energy of reaction.** Let the reaction run forward once, at fixed temperature and fixed partial pressures. One Cu and one HCl appear; one CuCl and half an H$_2$ disappear. The free energy changes by

$$\Delta G=\mu_{\rm Cu}+\mu_{\rm HCl}-\mu_{\rm CuCl}-\tfrac12\mu_{\rm H_2}.$$

Insert the gas law for the two gases and collect the standard parts:

$$\Delta G=\underbrace{\mu^\circ_{\rm Cu}+\mu^\circ_{\rm HCl}-\mu^\circ_{\rm CuCl}-\tfrac12\mu^\circ_{\rm H_2}}_{\Delta H-T\Delta S}+kT\ln p_{\rm HCl}-\tfrac12kT\ln p_{\rm H_2}.$$

Because $\tfrac12\ln p_{\rm H_2}=\ln\sqrt{p_{\rm H_2}}$, the two logarithms combine into one:

$$\Delta G=\Delta H-T\Delta S+kT\ln Q,\qquad Q=\frac{p_{\rm HCl}}{\sqrt{p_{\rm H_2}}}.$$

The square root comes from the half molecule of hydrogen in the reaction.

**Equilibrium temperature.** Set $\Delta G=0$ and move the terms with $T$ to one side:

$$\Delta H=T\,(\Delta S-k\ln Q)\quad\Longrightarrow\quad T_{\rm eq}=\frac{\Delta H}{\Delta S-k\ln Q}.$$

The division needs a positive bracket, that is $Q<e^{\Delta S/k}$. For larger $Q$, with $\Delta H>0$, this model gives $\Delta G>0$ at every temperature, and there is no equilibrium temperature.

**Case (a).** With both gases at 1 bar, $Q=1$ and $\ln Q=0$, so

$$T_{\rm eq}=\frac{0.47}{0.72\times10^{-3}}\ \text{K}=653\ \text{K}\quad(380\ ^\circ\text{C}).$$

The total pressure is then 2 bar, because the stated pressures are partial pressures.

**Case (b).** With HCl at 1 mbar (0.75 Torr), $Q=10^{-3}$ and $-k\ln Q=k\ln1000$. With $k=0.08617$ meV/K this is 0.595 meV/K, and

$$T_{\rm eq}=\frac{0.47}{(0.72+0.595)\times10^{-3}}\ \text{K}=\frac{0.47}{1.315\times10^{-3}}\ \text{K}=357\ \text{K}\quad(84\ ^\circ\text{C}).$$

Lowering HCl from 1 bar to 1 mbar, with hydrogen held at 1 bar, thus moves the equilibrium from about 650 K to about 360 K.

The omitted term can now be seen at work. At 357 K the standard free energy is $0.47-357\times0.72\times10^{-3}=0.21$ eV, far from zero. The dilution term is $-357\times0.595\times10^{-3}=-0.21$ eV. Their sum vanishes, not each by itself.

## Why the shift is so large

The enthalpy of an ideal gas does not depend on its pressure, so dilution leaves the numerator of $T_{\rm eq}$ alone. It adds $k\ln1000=0.595$ meV/K to the entropy gained per reaction. This is nearly as much as the 0.72 meV/K that was there before, and the temperature falls by a factor of 1.83.

The original 0.72 meV/K is itself a difference. The gases contribute $+1.26$ meV/K at 298.15 K, as calculated from their partition functions: a whole molecule of HCl replaces half a molecule of hydrogen. The remainder, $-0.54$ meV/K, must come from the solids, where one Cu atom replaces a Cu and a Cl atom. This second number is inferred from the rough input for $\Delta S$ and is not an independent result.

The effect of pressure is simplest in the inverse temperature. Dividing the equilibrium condition by $T\Delta H$ gives

$$\frac1{T_{\rm eq}}=\frac{\Delta S}{\Delta H}-\frac{k}{\Delta H}\ln Q .$$

At fixed hydrogen pressure, subtract this equation for case (a) from that for case (b). The constant term cancels:

$$\frac1{T_b}-\frac1{T_a}=\frac{k}{\Delta H}\ln\frac{p_a}{p_b}=\frac{0.595\times10^{-3}}{0.47}\ \text{K}^{-1}=1.27\times10^{-3}\ \text{K}^{-1}.$$

This is the change for a factor of 1000. Each tenfold reduction of the HCl pressure adds one third of it, $k\ln10/\Delta H=0.42\times10^{-3}\ \text{K}^{-1}$, to $1/T_{\rm eq}$. In the limit $p_{\rm HCl}\to0$ the equilibrium temperature tends to zero, but only logarithmically.

## Which way the reaction runs

At fixed pressures,

$$\frac{\partial\Delta G}{\partial T}=-(\Delta S-k\ln Q)<0,$$

since the bracket is positive wherever $T_{\rm eq}$ exists. Above $T_{\rm eq}$, therefore, $\Delta G<0$ and hydrogen can reduce the chloride. Below it $\Delta G>0$, and the reverse reaction is downhill: HCl attacks copper, forming CuCl and hydrogen. The same gas mixture can favour metal or chloride, depending on temperature.

The boundary can also be read at fixed temperature. Solving $\Delta G=0$ for the HCl pressure gives first $\ln Q=\Delta S/k-\Delta H/(kT)$, and then

$$p_{\rm HCl}^{\max}=\sqrt{p_{\rm H_2}}\;\exp\!\left(\frac{\Delta S}{k}-\frac{\Delta H}{kT}\right).$$

This is a ceiling: reduction is downhill as long as HCl stays below it. At 400 K and 1 bar of hydrogen, the exponent is $8.36-13.64=-5.28$, and the ceiling is 5.1 mbar. It is 0.054 mbar at 300 K and 78 mbar at 500 K. A warm film tolerates much more of its own product than a cold one.

## A second case: diluting both gases

Suppose that pumping lowers both partial pressures from 1 bar to 1 mbar. It is tempting to say that the ratio of the gases is unchanged and so is the equilibrium. But $Q$ contains hydrogen under a square root:

$$Q=\frac{10^{-3}}{\sqrt{10^{-3}}}=10^{-3/2},\qquad -k\ln Q=\tfrac12k\ln1000=0.298\ \text{meV/K}.$$

The equilibrium temperature is

$$T_{\rm eq}=\frac{0.47}{(0.72+0.298)\times10^{-3}}\ \text{K}=462\ \text{K}.$$

Dilution of the whole gas favours reduction, because the reaction increases the number of gas molecules. It helps less than removing HCl alone, because the hydrogen is diluted as well.

The square root must not be confused with a choice of how to write the reaction. If the equation is doubled, to consume one H$_2$ and form two HCl, then $\Delta H$ and $\Delta S$ double and $Q$ becomes $Q^2$. Since $\ln Q^2=2\ln Q$, the factor 2 cancels from $T_{\rm eq}$. An error arises if the doubled pressure term is combined with energies per single copper atom.

## What constant enthalpy and entropy leave out

The heat capacities of products and reactants differ, so $\Delta H$ and $\Delta S$ drift with temperature. Equipartition gives an estimate. An atom in a classical harmonic solid has three kinetic and three potential quadratic terms, each worth $k/2$, hence $3k$ per atom: $3k$ for Cu and $6k$ for CuCl. A diatomic gas with unexcited vibration has three translational and two rotational terms, and at constant pressure one more $k$, hence $\tfrac72k$. The change per reaction is

$$\Delta C=3k-6k+\tfrac72k-\tfrac12\cdot\tfrac72k=-\tfrac54k=-0.108\ \text{meV/K}.$$

Take the given $\Delta H$ and $\Delta S$ to hold at $T_0=298.15$ K. Since $d(\Delta H)/dT=\Delta C$ and $d(\Delta S)/dT=\Delta C/T$, integration from $T_0$ gives

$$\Delta G=\Delta H+\Delta C\,(T-T_0)-T\left[\Delta S+\Delta C\ln\frac{T}{T_0}\right]+kT\ln Q .$$

The added part is $\Delta C\,f(T)$ with $f=T-T_0-T\ln(T/T_0)$. Here $f(T_0)=0$ and $f'(T)=-\ln(T/T_0)$, so $f$ is negative for $T>T_0$. With $\Delta C<0$ the added part is positive, and the threshold rises. Near $T_0$ both $f$ and $f'$ vanish, and with $f''=-1/T$ the leading term is $f\approx-(T-T_0)^2/(2T_0)$. This is why the cold case is hardly touched.

The numerical root for case (b) is 357.8 K, a shift of 0.5 K. For case (a) it is 679.5 K, a shift of 27 K. The latter can be verified by hand: at 679.5 K the enthalpy is $0.47-0.108\times10^{-3}\times381=0.429$ eV, and the entropy term is $679.5\times(0.72-0.108\times0.824)\times10^{-3}=0.429$ eV. The value of 650 K thus belongs to the model with constant $\Delta H$ and $\Delta S$; with the equipartition heat capacities used here, the hot threshold is nearer 680 K. The tabulated heat capacity of real CuCl rises from about $5.8k$ at 298 K to about $7.5k$ at 650 K, well above $6k$. With tabulated heat capacities for all four substances and the same $\Delta H$ and $\Delta S$, the hot threshold moves further, to about 700 K, while the cold one stays at 358 K.

## A check by minimizing the free energy

The equilibrium law can be tested without using it. Take a rigid closed box that contains both solids and hydrogen, but at first no HCl. Describe the gases by their translational, rotational and vibrational partition functions. Choose the free energy of the solids so that the whole reaction has the given $\Delta H$ and $\Delta S$ at 298.15 K. Then vary the amount of HCl until the Helmholtz energy of the box is least. The pressures found, put into the formula for $T_{\rm eq}$, should return the temperature of the box.

At 298.15 K and an initial hydrogen pressure of 1 bar, the minimum lies at 0.0483 mbar of HCl, and the formula returns 298.15 K. With 0.01 bar of hydrogen the minimum lies at 0.00483 mbar, and the formula again returns 298.15 K. A hundredfold cut in hydrogen lowers HCl tenfold, as the square root requires.

At 310 K the formula returns 309.98 K. The small deficit is that of the heat capacities, which the box contains and the formula does not. The estimate above gives an added free energy of $0.108\times10^{-3}\times(11.85)^2/(2\times298)=2.5\times10^{-5}$ eV. Divided by the slope $\Delta H/T=1.5$ meV/K, this is 0.02 K.

The same partition functions, used at the imposed pressures of the problem, give thresholds of 679.1 K and 357.8 K, in agreement with the heat-capacity estimate. The solids keep their equipartition heat capacities in this calculation, so the agreement tests only the gas part of that estimate. These tests concern the equilibrium law. They do not test the rough input values.

## The real film

The inputs are rounded. Raising $\Delta H$ by 0.01 eV raises the thresholds by 14 K in case (a) and 8 K in case (b); raising $\Delta S$ by 0.01 meV/K lowers them by 9 K and 3 K. Thermochemical tables give $\Delta H$ of 0.465 to 0.474 eV and $\Delta S$ of 0.70 to 0.71 meV/K. With constant $\Delta H$ and $\Delta S$ these place case (a) between about 655 and 676 K and case (b) between about 356 and 366 K. For the material, the cold threshold is thus known to about 10 K and the hot one only to some tens of kelvin.

In a deposition or etching cycle, the assumption of bulk copper is open to doubt, since the metal may first appear as small nuclei. For a sphere of radius $r$, surface energy $\gamma$ and atomic volume $v_{\rm Cu}$, the surface energy is $E=4\pi r^2\gamma$ and the number of atoms is $N=4\pi r^3/(3v_{\rm Cu})$. The cost per added atom is

$$\frac{dE}{dN}=\frac{8\pi r\gamma\,dr}{4\pi r^2\,dr/v_{\rm Cu}}=\frac{2\gamma v_{\rm Cu}}{r}.$$

With rough values $\gamma=0.11$ eV/Å$^2$ and $v_{\rm Cu}=12$ Å$^3$, and a radius of 50 Å (5 nm), this is $2\times0.11\times12/50=0.053$ eV. Added to $\Delta H$, it raises the threshold by 40 K in case (b) and by 73 K in case (a). The estimate treats the nuclei as free spheres and ignores the surface of the chloride and the contact with a substrate.

The hot case has two more limits. CuCl melts near 700 K, a rough value, only 47 K above the simple threshold. With tabulated heat capacities this margin is essentially gone, so at 1 bar of HCl the real threshold may lie at or beyond the melting point even for bulk copper. The shift for small nuclei would carry the threshold past melting, where the data for solid CuCl no longer apply; the 73 K then shows the size of the effect and not a usable temperature. CuCl also evaporates, largely as Cu$_3$Cl$_3$. With a rough enthalpy of 1.6 eV and entropy of 1.8 meV/K per trimer, both held constant, its equilibrium vapour pressure comes out as 0.5 mbar at 653 K, and of order $10^{-11}$ mbar at 357 K. The hot value is likely too high: rounding of the inputs alone changes it by a factor of four either way, and tabulated data with heat capacities give below 0.1 mbar. In a flowing gas, part of the hot film may therefore be carried away as vapour while the rest is being reduced, how much depending on the flow and on the rate of reduction; at the cold threshold this loss is negligible.

In a reactor that works near 1 Torr, hydrogen cannot be held at 1 bar. The threshold then depends on the share of HCl in the gas: at a total of 1 Torr the formula gives about 450 K when half the gas is HCl, close to the case with both gases at 1 mbar, but about 390 K for 10% and 335 K for 1% HCl. The HCl pressure that counts is the one at the reacting surface. In a narrow trench it can exceed the pressure in the exhaust, because HCl is made there and must diffuse out. At 400 K and 1 bar of hydrogen, reduction of the bulk solid stops where the local HCl pressure reaches about 5 mbar, whatever a distant gauge shows.

Finally, $T_{\rm eq}$ is a threshold and not a rate. Hydrogen must still be split at the surface, and chlorine must leave the solid. At 360 K these steps may be too slow for a useful process even when $\Delta G$ is negative. Sweeping HCl away removes the thermodynamic obstacle; whether the film then reacts in the time available is a question of kinetics, which this calculation does not answer. The main computed values are collected in the numerical output below.

## Computed results

```
Input dH (rough): 0.47 eV
Input dS (rough): 0.72 meV/K
Boltzmann constant k: 0.08617 meV/K
Gas part of dS at 298.15 K: 1.26 meV/K
Solid part implied by input dS: -0.54 meV/K
k ln 1000: 0.595 meV/K
Denominator at 1 mbar HCl: 1.315 meV/K
HCl 1 bar, H2 1 bar: T_eq = 653 K = 380 C
HCl 1 mbar, H2 1 bar: T_eq = 357 K = 84 C
Ratio of the two temperatures: 1.83
1/T_cold - 1/T_hot: 1.267 per 1000 K
1 mbar in Torr: 0.75 Torr
HCl ceiling at 300 K, H2 1 bar: 0.0541 mbar
HCl ceiling at 400 K, H2 1 bar: 5.09 mbar
HCl ceiling at 500 K, H2 1 bar: 77.8 mbar
Box test: T, H2 filling, HCl found, T from formula
  298.15 K, 1 bar, 4.831e-02 mbar, 298.15 K
  298.15 K, 0.01 bar, 4.830e-03 mbar, 298.15 K
  310.00 K, 1 bar, 9.711e-02 mbar, 309.98 K
Heat-capacity change dC: -0.108 meV/K
Neglected effects (rough sizes):
 HCl 1 bar:
  dH larger by 0.01 eV: +13.9 K
  dS larger by 0.01 meV/K: -8.9 K
  T_eq with heat capacities: 679.5 K
  T_eq from partition functions: 679.1 K
  shift by heat capacities: +26.7 K
  shift by 5 nm copper nuclei: +73 K
  Cu3Cl3 vapour pressure: 5e-01 mbar
 HCl 1 mbar:
  dH larger by 0.01 eV: +7.6 K
  dS larger by 0.01 meV/K: -2.7 K
  T_eq with heat capacities: 357.8 K
  T_eq from partition functions: 357.8 K
  shift by heat capacities: +0.5 K
  shift by 5 nm copper nuclei: +40 K
  Cu3Cl3 vapour pressure: 3e-11 mbar
Input copper surface energy: 0.11 eV/angstrom^2
Input copper atomic volume: 12 angstrom^3
Curvature energy per Cu atom: 0.053 eV
Input Cu3Cl3 vapour enthalpy: 1.6 eV
Input Cu3Cl3 vapour entropy: 1.8 meV/K
Input CuCl melting point: 700 K
Melting point minus hot T_eq: 47 K
```
